# When a flat copper surface breaks into facets: Herring's criterion and the oxygen threshold

A flat crystal face can lower its free energy by turning into hills and valleys, even though this enlarges its area. The derivation below gives a sufficient condition for this, then the oxygen chemical potential at which adsorption tips the balance, and applies both to a model of Cu(115).

## Premises and conventions

1. The crystal is a single-component solid under a gas that supplies one adsorbate, here oxygen. Temperature $T$, bulk strain and the chemical potential $\mu$ per O atom are fixed.
2. $\gamma(\mathbf n)$ is the surface excess grand potential per unit area of a face with outward unit normal $\mathbf n$. The dividing surface is placed so that the excess of crystal atoms is zero. $\Gamma$ is the excess number of O atoms per unit area of the same face.
3. The faceted surface is a continuous height profile $h$ over the original plane, without overhangs. Its mean height is zero, so the crystal volume is unchanged.
4. Edges and corners have finite free energies per length and per corner. Elastic interactions between facets are left out of the model.

At fixed $T$ and $\mu$, the surface with the lower total excess grand potential is the favoured one.

## Step 1: which facets can replace a face

Take the $z$ axis along $\mathbf n$. A facet $i$ on which $h$ has the constant gradient $\mathbf g_i$ has the normal

$$\mathbf n_i=\frac{(-\mathbf g_i,\,1)}{\sqrt{1+g_i^2}},\qquad \cos\theta_i=\mathbf n_i\cdot\mathbf n=\frac{1}{\sqrt{1+g_i^2}},$$

where $\theta_i$ is its tilt from the original plane. Let $A_i$ be the total area of facets of kind $i$ on an original area $A$, and let $a_i=A_i/A$. These facets cover the fraction $f_i=a_i\cos\theta_i$ of the original plane.

Let $h$ be periodic with a square cell. The integral of $\partial h/\partial x$ along one period is the difference of two equal heights, hence zero, and the same holds for $y$. Therefore

$$\sum_i f_i=1,\qquad \sum_i f_i\,\mathbf g_i=0 .$$

Since $a_i\mathbf n_i=f_i(-\mathbf g_i,1)$, these two statements are together the same as

$$\mathbf n=\sum_i a_i\mathbf n_i,\qquad a_i\ge 0. \tag{1}$$

**Conversely, each solution with three linearly independent normals and positive weights can be built.** Define $P(\mathbf r)=\max_i \mathbf g_i\cdot\mathbf r$. For $\mathbf r\neq 0$ the three numbers $\mathbf g_i\cdot\mathbf r$ are not all zero, because independent normals have gradients that do not lie on one line. Their average with the weights $f_i$ is zero, so at least one is positive, and $P$ grows in every direction. Now take

$$h(\mathbf r)=\min_{\mathbf L}P(\mathbf r-\mathbf L)-\text{mean},$$

with $\mathbf L$ running over a square lattice of period $\lambda$. This profile is continuous and periodic, and all its slopes belong to the set $\mathbf g_i$. Its area fractions obey the two sum rules above. For independent normals these have one solution, so the fractions are the required $f_i$.

For two facets, the gradients point in opposite directions along one line. The same construction along that line gives parallel ridges.

**Larger sets add nothing.** If the normals are linearly dependent, there are coefficients $c_i$, not all zero, with $\sum_i c_i\mathbf n_i=0$. The scalar product with $\mathbf n$ gives $\sum_i c_i\cos\theta_i=0$, so the $c_i\,$ have both signs. Replacing $a_i$ by $a_i+tc_i$ preserves (1) and changes $\sum_i a_i\gamma(\mathbf n_i)$ linearly in $t$. Move $t$ in the direction in which this sum does not rise until one weight reaches zero, and drop that facet. Repetition leaves at most three independent normals and a sum no higher than at the start.

## Step 2: Herring's hill-and-valley criterion

The flat face has the excess grand potential $\gamma(\mathbf n)A$, and the facets have $\sum_i\gamma(\mathbf n_i)A_i$. Enlarging the pattern by its period $\lambda$ leaves the $a_i$ unchanged, while the edge length per area scales as $1/\lambda$ and the number of corners per area as $1/\lambda^2$. The change per original area is therefore

$$\frac{\Delta\Omega}{A}=D+\frac{C_1}{\lambda}+\frac{C_2}{\lambda^2},\qquad D=\sum_i a_i\gamma(\mathbf n_i)-\gamma(\mathbf n),$$

with $C_1$ and $C_2$ independent of $\lambda$. If $D<0$, a sufficiently large $\lambda$ makes the whole change negative. The flat face is then unstable toward faceting:

$$\boxed{\;\gamma(\mathbf n)>\sum_i a_i\,\gamma(\mathbf n_i)\quad\text{for some set obeying (1)}\;} \tag{2}$$

If no set satisfies (2), no hill-and-valley profile lowers the area part of the free energy.

**Symmetric pair.** Let two equivalent facets tilt by $\pm\theta$ about a common edge, with $0<\theta<90^\circ$. With $\mathbf t$ a unit vector in the original plane, perpendicular to the edge, $\mathbf n_{1,2}=\mathbf n\cos\theta\pm\mathbf t\sin\theta$. Their sum is $2\mathbf n\cos\theta$, so $a_1=a_2=1/(2\cos\theta)$. With $\gamma_f$ the common facet value and $\gamma_n=\gamma(\mathbf n)$, criterion (2) becomes

$$\gamma_n>\frac{\gamma_f}{\cos\theta}. \tag{3}$$

The factor $1/\cos\theta$ is the ratio of faceted to flat area.

## Step 3: how adsorption changes each surface free energy

At fixed temperature and strain, the Gibbs adsorption equation reads

$$d\gamma=-\Gamma\,d\mu .$$

Measure the chemical potential from a reference state, $\Delta\mu=\mu-\mu_{\rm ref}$. Suppose that each face keeps one adsorbate phase with constant $\Gamma$ over the range considered. Integration from the reference state gives

$$\gamma(\Delta\mu)=\gamma_0-\Gamma\,\Delta\mu, \tag{4}$$

where $\gamma_0$ is the value at $\Delta\mu=0$, with the adsorbate present. A face that holds more oxygen falls faster in free energy as $\mu$ rises.

## Step 4: the faceting threshold

Insert (4) for the flat face, with index $n$, and for every facet of a chosen set:

$$D(\Delta\mu)=G-S\,\Delta\mu,$$

$$G=\sum_i a_i\gamma_{i0}-\gamma_{n0},\qquad S=\sum_i a_i\Gamma_i-\Gamma_n .$$

$G$ is the area part of the free-energy change on faceting at the reference state, per original area. $S$ is the number of O atoms taken up per original area when the surface facets. For $S\neq0$, $D$ vanishes at

$$\boxed{\;\Delta\mu^*=\frac{G}{S}=\frac{\sum_i a_i\gamma_{i0}-\gamma_{n0}}{\sum_i a_i\Gamma_i-\Gamma_n}\;} \tag{5}$$

The sign of $S$ fixes the unstable side:

- If $S>0$, then $D<0$ for $\Delta\mu>\Delta\mu^*$, and adding oxygen drives faceting.
- If $S<0$, then $D<0$ for $\Delta\mu<\Delta\mu^*$, and adding oxygen raises the area part of the free-energy change for this set.
- If $S=0$, $D$ does not depend on $\Delta\mu$, and there is no threshold.

For the symmetric pair, the sums reduce to $\gamma_{f0}/\cos\theta$ and $\Gamma_f/\cos\theta$:

$$\Delta\mu^*=\frac{\gamma_{f0}/\cos\theta-\gamma_{n0}}{\Gamma_f/\cos\theta-\Gamma_n}. \tag{6}$$

## Step 5: from chemical potential to gas pressure

Let the surface be in equilibrium with ideal O$_2$ gas at pressure $p$. Dissociation equilibrium requires $\mu=\tfrac12\mu_{\mathrm{O_2}}$, and at fixed $T$ the ideal-gas law gives $d\mu_{\mathrm{O_2}}=k_BT\,dp/p$. With the reference state at pressure $p_{\rm ref}$ and the same temperature,

$$\Delta\mu=\frac{k_BT}{2}\ln\frac{p}{p_{\rm ref}},\qquad \frac{p^*}{p_{\rm ref}}=\exp\!\left(\frac{2\,\Delta\mu^*}{k_BT}\right). \tag{7}$$

The factor 2 appears because one molecule supplies two adsorbed atoms.

## Numerical illustration: oxygen on Cu(115)

Consider a Cu(115) surface at 700 K. The model assumes that the candidate facets are (104), (014) and (113), and that no bulk oxide forms. In a cubic crystal the normal of $(hkl)$ lies along $[hkl]$, so the weights follow from the Miller indices:

$$(1,1,5)=\tfrac25\left[(1,0,4)+(0,1,4)\right]+\tfrac35(1,1,3).$$

The three vectors have lengths $\sqrt{17}$, $\sqrt{17}$ and $\sqrt{11}$, and $(1,1,5)$ has length $3\sqrt3$. Converting to unit normals gives

$$a_{104}=a_{014}=\frac25\,\frac{\sqrt{17}}{3\sqrt3},\qquad a_{113}=\frac35\,\frac{\sqrt{11}}{3\sqrt3}.$$

These are 0.317, 0.317 and 0.383. All are positive, so the set is admissible, and the total area grows by the factor 1.018. The tilts from (115) are 11.4° for (104) and (014), and 9.45° for (113). Because three facets with unequal tilts are involved, the general threshold (5) applies here instead of the pair formula (6).

The mirror plane that exchanges the first two crystal axes makes (104) and (014) equivalent. The remaining inputs are assumed model parameters:

| Face | Assumed $\gamma_0$ (J/m²) | Assumed $\Gamma$ (O atoms/nm²) |
|---|---|---|
| (115) | 1.50 | 5.5 |
| (104), (014) | 1.48 | 7.5 |
| (113) | 1.50 | 5.0 |

**Cost at the reference state.**

$$G=2a_{104}\gamma_{104,0}+a_{113}\gamma_{113,0}-\gamma_{115,0}$$

This equals 0.0140 J/m². It is positive, so faceting into this set raises the area part of the free energy at $p_{\rm ref}$.

**Oxygen uptake on faceting.**

$$S=2a_{104}\Gamma_{104}+a_{113}\Gamma_{113}-\Gamma_{115}$$

This equals 1.18 O atoms/nm². It is positive, so raising the oxygen pressure favours the facets.

**Threshold.** Equation (5) gives $\Delta\mu^*=G/S=$ 74.1 meV. By (7), the model surface is unstable toward these facets when the oxygen pressure exceeds 11.7 times $p_{\rm ref}$.

**Sensitivity.** From (5), $\partial\Delta\mu^*/\partial\gamma_{n0}=-1/S$. Raising the assumed $\gamma_0$ of (115) by 1 mJ/m² therefore lowers the threshold by 5.31 meV and multiplies the threshold pressure by 0.839.